**Exchange-striction magnetoelectric coefficient of a chromia-like antiferromagnet**

The program tests the mean-field result \(\alpha=\mu_0ng\mu_B\kappa lX\), where \(n\) is the ion density, \(\kappa\) the change of intra-sublattice exchange per electric field, \(l\) the sublattice spin and \(X\) the parallel spin response per unit Zeeman energy. It asserts that this formula agrees with self-consistent Boltzmann sums at four temperatures, for both domains, and with the converse effect, the polarization induced by a magnetic field. The symmetry of the exchange change is asserted on the corundum structure with a stand-in oxygen-path function. Further assertions cover the limits near \(T_N\) and at low temperature, the peak condition, a single maximum over a scanned range of spins and exchange ratios, and the constant transverse response. For \(S=3/2\), \(T_N=310\) K and the chosen \(\kappa=0.04\) meV per MV/cm, the output shows a peak of 5.9 ps/m at 231 K. Spin-wave formulas are asserted against a 128-spin cluster on a body-centred stand-in lattice. With exchange constants fitted to \(T_N\) by the mean-field formula, they give at 30 K a susceptibility about 130 times and \(\alpha\) about 9 times the mean-field values. The two ratios differ, so the product law does not hold there. Their sizes depend on the choice of constants, and larger constants, such as a random-phase fit to the same \(T_N\) requires, can put the spin-wave \(\alpha\) at 60 K below the mean-field value.

## Check in Python

```python
# Result under test: in two-sublattice mean-field theory the exchange-striction
# magnetoelectric coefficient of a chromia-like antiferromagnet is
#   alpha = mu0 dM/dE = mu0 n g muB kappa l X,
# l = sublattice spin, X = uniform spin response per unit Zeeman energy (1/meV),
# kappa = change of intra-sublattice exchange per field (+ on A, - on B).
# It vanishes at T = 0 (through X) and at T_N (through l) and peaks between.
# J0, J1 = intra-sublattice (ferro > 0) and inter-sublattice (antiferro > 0)
# exchange sums in meV; r = (J1-J0)/(J1+J0). Fields E are in MV/cm, B in T.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar, root

MEV = const.e * 1e-3
KB = const.k / MEV
MUB_J = const.physical_constants["Bohr magneton"][0]
MUB = MUB_J / MEV
MVCM = 1e8                       # V/m in one MV/cm

S, G, TN, R = 1.5, 2.0, 310.0, 1.5
DENSITY = 42e27                  # magnetic ions per m^3
KAPPA = 0.04                     # meV per MV/cm
JSUM = 3 * KB * TN / (S * (S + 1))
J0, J1 = JSUM * (1 - R) / 2, JSUM * (1 + R) / 2
PREF = const.mu_0 * DENSITY * G * MUB_J / MVCM * 1e12   # ps/m per (MV/cm)^-1


# ---------- symmetry of the linear exchange change in corundum ----------
def path_sums(shift):
    """Oxygen-path weights AA, BB, AB when all Cr move by shift (angstrom)."""
    a, c, z, x, width = 4.96, 13.6, 0.348, 0.306, 1.2
    cell = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    centring = np.array([[0, 0, 0], [2/3, 1/3, 1/3], [1/3, 2/3, 2/3]])
    oxygen = np.array([[x, 0, .25], [0, x, .25], [-x, -x, .25],
                       [-x, 0, .75], [0, -x, .75], [x, x, .75]])
    oxygen = (oxygen[:, None] + centring).reshape(-1, 3) % 1
    steps = np.arange(-2, 3)
    images = np.array(np.meshgrid(steps, steps, steps)).reshape(3, -1).T
    weights = []
    for heights in ([0.5 - z, 1 - z], [z, 0.5 + z]):     # up, then down spins
        sites = np.array([[0, 0, h] for h in heights])
        sites = (sites[:, None] + centring).reshape(-1, 3) % 1
        sites = (sites[:, None] + images).reshape(-1, 3) @ cell
        sites = sites + np.array([0, 0, shift])
        dist2 = ((sites[None] - (oxygen @ cell)[:, None]) ** 2).sum(-1)
        weights.append(np.exp(-dist2 / width**2))
    wa, wb = weights
    ta, tb = wa.sum(1), wb.sum(1)
    return np.array([(ta**2 - (wa**2).sum(1)).sum(),
                     (tb**2 - (wb**2).sum(1)).sum(), (ta * tb).sum()])


slope_aa, slope_bb, slope_ab = (path_sums(0.01) - path_sums(-0.01)) / 0.02
assert abs(slope_aa) > 0.01 * path_sums(0)[0]
assert abs(slope_aa + slope_bb) < 1e-7 * abs(slope_aa)
assert abs(slope_ab) < 1e-7 * abs(slope_aa)

# ---------- direct road: Boltzmann sums and self-consistency ----------
LEVELS = np.arange(-S, S + 0.5)


def thermal(h, T):
    """Mean, variance and log partition sum of a spin in energy field h."""
    e = np.outer(np.atleast_1d(h), LEVELS) / (KB * T)
    top = e.max(axis=1)
    w = np.exp(e - top[:, None])
    z = w.sum(axis=1)
    mean = w @ LEVELS / z
    var = (w * (LEVELS - mean[:, None])**2).sum(axis=1) / z
    return mean, var, np.log(z) + top


def solve(T, E=0.0, B=0.0, domain=1, gshift=0.0):
    """Sublattice spins and free energy per A-B pair (meV)."""
    K = np.array([[J0 + KAPPA * E, -J1], [-J1, J0 - KAPPA * E]])
    ext = MUB * B * np.array([G + gshift * E, G - gshift * E])
    s = domain * S * np.array([0.9, -0.9])
    for _ in range(400):
        s = 0.5 * s + 0.5 * thermal(K @ s + ext, T)[0]
    for _ in range(6):
        mean, var, _ = thermal(K @ s + ext, T)
        jac = np.eye(2) - (var / (KB * T))[:, None] * K
        s = s - np.linalg.solve(jac, s - mean)
    mean, _, logz = thermal(K @ s + ext, T)
    assert np.max(abs(s - mean)) < 1e-12
    return s, -KB * T * logz.sum() + 0.5 * s @ K @ s


def alpha_direct(T, domain=1, E=0.5):
    plus = solve(T, E, domain=domain)[0].mean()
    minus = solve(T, -E, domain=domain)[0].mean()
    return PREF * (plus - minus) / (2 * E)


# ---------- derived formulas ----------
def brillouin(x, spin=S):
    """Brillouin function with first and second derivatives."""
    a, b = (2 * spin + 1) / (2 * spin), 1 / (2 * spin)
    ca, cb = 1 / np.tanh(a * x), 1 / np.tanh(b * x)
    qa, qb = 1 / np.sinh(a * x)**2, 1 / np.sinh(b * x)**2
    return (a * ca - b * cb, b**2 * qb - a**2 * qa,
            2 * a**3 * ca * qa - 2 * b**3 * cb * qb)


def temperature(x):
    return TN * 3 * S / (S + 1) * brillouin(x)[0] / x


def order_response(T):
    x = brentq(lambda y: temperature(y) - T, 1e-3, 150, xtol=1e-13)
    b0, b1, _ = brillouin(x)
    D = S**2 * b1 / (KB * T)
    return S * b0, D / (1 + (J1 - J0) * D)


def alpha_formula(T):
    l, X = order_response(T)
    return PREF * KAPPA * l * X


def peak_ratio(r):
    def condition(x):
        b0, b1, b2 = brillouin(x)
        return -x * b2 / b1 - 1 - r * (x * b1 / b0)**2
    return temperature(brentq(condition, 0.05, 30)) / TN


for T in (60.0, 150.0, 250.0, 295.0):
    assert np.isclose(alpha_direct(T), alpha_formula(T), rtol=2e-4)
    assert np.isclose(alpha_direct(T, domain=-1), -alpha_formula(T), rtol=2e-4)
    l, X = order_response(T)
    up, down = solve(T, B=0.5)[0], solve(T, B=-0.5)[0]
    assert np.isclose((up - down).mean() / (G * MUB), X, rtol=2e-4)
    pol = DENSITY / 2 * KAPPA / 2 * MEV / MVCM
    dP = pol * ((up[0]**2 - up[1]**2) - (down[0]**2 - down[1]**2))
    assert np.isclose(const.mu_0 * dP * 1e12, alpha_formula(T), rtol=2e-4)

# g-shift contribution and thermodynamic consistency from the free energy
gtest, Tg = 1e-4, 200.0
mixed = sum(i * j * solve(Tg, i, j, gshift=gtest)[1]
            for i in (1, -1) for j in (1, -1)) / 4
alpha_mixed = -mixed * MEV / MVCM * DENSITY / 2 * const.mu_0 * 1e12
alpha_g = PREF / G * order_response(Tg)[0] * gtest
assert np.isclose(alpha_mixed, alpha_formula(Tg) + alpha_g, rtol=5e-4)
assert alpha_g > 0.01 * alpha_formula(Tg)

# behaviour at the two ends
tau = 1e-4
l_near, X_near = order_response(TN * (1 - tau))
amplitude = 10 / 3 * (S + 1)**2 / ((S + 1)**2 + S**2)
assert np.isclose((l_near / S)**2 / tau, amplitude, rtol=2e-3)
assert np.isclose(X_near, 1 / (2 * J1), rtol=1e-3)
gap_flip = S * JSUM
X_cold = (solve(30.0, B=0.5)[0] - solve(30.0, B=-0.5)[0]).mean() / (G * MUB)
assert np.isclose(X_cold, np.exp(-gap_flip / (KB * 30)) / (KB * 30), rtol=2e-3)

# peak: condition against direct maximization; uniqueness by scan
T_peak = TN * peak_ratio(R)
found = minimize_scalar(lambda T: -alpha_direct(T), bounds=(150, 295),
                        method="bounded", options={"xatol": 1e-3})
assert abs(found.x - T_peak) < 0.1
xs = np.geomspace(0.02, 40, 1500)
for spin in np.arange(0.5, 4.0, 0.5):
    for r in (-0.5, 0.0, 0.5, 1.0, 1.5, 2.0, 3.0):
        b0, b1, _ = brillouin(xs, spin)
        curve = 1 / (1 / (xs * b1) + r / b0)
        signs = np.sign(np.diff(curve))
        assert signs[0] > 0 > signs[-1]
        assert np.count_nonzero(np.diff(signs)) == 1


# transverse response from the vector molecular field: no low-T loss
def transverse_response(T, b=0.05):
    def residual(v):
        h = np.array([b - (J1 - J0) * v[0], (J1 + J0) * v[1]])
        size = np.linalg.norm(h)
        return v - thermal(size, T)[0][0] * h / size
    sol = root(residual, [b / (2 * J1), order_response(T)[0]], tol=1e-12)
    assert np.max(abs(residual(sol.x))) < 1e-9
    return sol.x[0] / b


scan_T = (30.0, 100.0, 180.0, 240.0, 290.0)
perp = np.array([transverse_response(T) for T in scan_T])
assert np.allclose(perp, 1 / (2 * J1), rtol=1e-3)
assert np.all(np.diff(perp * [order_response(T)[0] for T in scan_T]) < 0)

# ---------- spin waves on a body-centred two-sublattice stand-in ----------
GAP = 0.7                        # meV, rough magnon gap
ANIS = np.sqrt((S * J1)**2 + GAP**2) - S * J1


def dispersion(kx, ky, kz):
    g1 = np.cos(kx / 2) * np.cos(ky / 2) * np.cos(kz / 2)
    g2 = (np.cos(kx) + np.cos(ky) + np.cos(kz)) / 3
    A = S * (J1 + J0 * (1 - g2)) + ANIS
    return A, np.sqrt(A**2 - (S * J1 * g1)**2), g2


def wave_averages(k, T):
    """Magnetic response, electric response per kappa*E, spin reduction."""
    A, w, g2 = dispersion(*np.meshgrid(k, k, k, indexing="ij"))
    weight = 1 / (4 * np.sinh(w / (2 * KB * T))**2) / (KB * T)   # n(n+1)/kT
    return (weight.mean(), (weight * S * (1 - g2)).mean(),
            ((A / w - 1) / 2).mean())


L = 4
cells = [(i, j, k) for i in range(L) for j in range(L) for k in range(L)]
number = {cell: i for i, cell in enumerate(cells)}
same, other = np.zeros((L**3, L**3)), np.zeros((L**3, L**3))
for cell in cells:
    for axis in range(3):
        for step in (1, -1):
            near = list(cell)
            near[axis] = (near[axis] + step) % L
            same[number[cell], number[tuple(near)]] += 1 / 6
    for i in (0, 1):
        for j in (0, 1):
            for k in (0, 1):
                near = tuple((np.array(cell) - (i, j, k)) % L)
                other[number[cell], number[near]] += 1 / 8


def cluster_modes(b=0.0, kE=0.0, anis=ANIS):
    one = np.eye(L**3)
    up = (S * (J1 + J0 + kE) + anis + b) * one - S * (J0 + kE) * same
    dn = (S * (J1 + J0 - kE) + anis - b) * one - S * (J0 - kE) * same
    C = S * J1 * other
    ev = np.linalg.eigvals(np.block([[up, C], [-C.T, -dn]]))
    assert np.max(abs(ev.imag)) < 1e-6
    return np.sort(abs(ev.real))


def cluster_free(T, b, kE):
    w = cluster_modes(b, kE)
    return (KB * T * np.log(-np.expm1(-w / (KB * T))) + w / 2).sum()


kc = 2 * np.pi * np.arange(L) / L
w_cluster = dispersion(*np.meshgrid(kc, kc, kc, indexing="ij"))[1].ravel()
assert np.allclose(cluster_modes(), np.sort(np.repeat(w_cluster, 2)), atol=1e-6)
h, Tc = 0.02, 100.0
mag, ele, red = wave_averages(kc, Tc)
second = (cluster_free(Tc, h, 0) + cluster_free(Tc, -h, 0)
          - 2 * cluster_free(Tc, 0, 0)) / h**2
assert np.isclose(-second / (2 * L**3), mag, rtol=3e-3)
cross = sum(i * j * cluster_free(Tc, i * h, j * h)
            for i in (1, -1) for j in (1, -1)) / (4 * h**2)
assert np.isclose(-cross / (2 * L**3), ele, rtol=3e-3)
e = 1e-4
dzero = (cluster_modes(anis=ANIS + e).sum()
         - cluster_modes(anis=ANIS - e).sum()) / (2 * e) / (2 * L**3)
assert np.isclose((dzero - 1) / 2, red, rtol=1e-3)

waves = {}
for T in (30.0, 60.0):
    coarse, fine = [wave_averages((np.arange(n) + 0.5) * np.pi / n, T)
                    for n in (50, 100)]
    assert np.allclose(coarse, fine, rtol=0.02)
    waves[T] = fine

# ---------- other neglected effects at the working field ----------
E_WORK, E_BREAK, BARRIER, T_USE = 1.0, 2.0, 1.0, 293.0   # rough round inputs
nonlinear = PREF * solve(T_USE, E_WORK)[0].mean() / E_WORK \
    / alpha_formula(T_USE) - 1
shift_TN = TN * (KAPPA * E_WORK)**2 / (2 * J1 * JSUM)
big = 20.0                       # larger field so that the shift is resolvable
K = np.array([[J0 + KAPPA * big, -J1], [-J1, J0 - KAPPA * big]])
assert np.isclose(TN * (np.linalg.eigvalsh(K)[-1] / JSUM - 1),
                  shift_TN * (big / E_WORK)**2, rtol=1e-3)
force = const.e * E_WORK * MVCM
phi = BARRIER * const.e
tunnel = 4 * np.sqrt(2 * const.m_e) * phi**1.5 / (3 * const.hbar * force)
width = phi / force
wkb = quad(lambda u: 2 * width * np.sqrt(2 * const.m_e * phi * (1 - u))
           / const.hbar, 0, 1)[0]
assert np.isclose(tunnel, wkb, rtol=1e-6)

l_peak, X_peak = order_response(T_peak)
a_peak = alpha_formula(T_peak)
chi_unit = const.mu_0 * DENSITY * G**2 * MUB_J * MUB
M_work = a_peak * 1e-12 * E_WORK * MVCM / const.mu_0
g_tenth = 0.1 * a_peak / (PREF / G * S)

print(f"Spin S {S}, g {G}, T_N {TN:.0f} K, r {R}")
print(f"Ion density {DENSITY*1e-27:.0f} nm^-3, kappa {KAPPA} meV/(MV/cm)")
print(f"J0+J1 {JSUM:.2f} meV, J0 {J0:.2f} meV, J1 {J1:.2f} meV")
print(f"Weiss temperature {-R*TN:.0f} K")
print(f"Low-T flip energy {gap_flip:.2f} meV = {gap_flip/KB:.0f} K")
print(f"Near T_N: (l/S)^2 / (1-T/T_N) = {amplitude:.3f}")
print(f"X at T_N = 1/(2 J1) = {1/(2*J1):.5f} 1/meV")
print("T (K), l/S, X/X(T_N), alpha (ps/m):")
for T in (30.0, 60.0, 100.0, 150.0, 200.0, 250.0, T_USE, 305.0):
    l, X = order_response(T)
    print(f"  {T:5.0f}  {l/S:.4f}  {X*2*J1:.3e}  {alpha_formula(T):.3e}")
print(f"Peak temperature {T_peak:.1f} K, T/T_N {T_peak/TN:.4f}")
print(f"Peak from direct maximization {found.x:.1f} K")
print(f"At peak: l/S {l_peak/S:.4f}, X/X(T_N) {X_peak*2*J1:.4f}")
print(f"At peak: alpha {a_peak:.3f} ps/m, chi {chi_unit*X_peak:.2e} (SI)")
for r in (0.0, 1.0, 1.5, 2.0):
    print(f"Peak T/T_N for r = {r}: {peak_ratio(r):.4f}")
print(f"alpha({T_USE:.0f} K)/alpha(peak) {alpha_formula(T_USE)/a_peak:.3f}")
print(f"Working field {E_WORK} MV/cm, at the peak temperature:")
print(f"  effective field {KAPPA*l_peak*E_WORK/(G*MUB):.3f} T")
print(f"  magnetization {M_work:.0f} A/m")
print(f"  moment per ion {M_work/(DENSITY*MUB_J):.2e} muB")
print(f"  polarization at 1 T {a_peak*1e-12/const.mu_0*100:.2e} uC/cm2")
print("Neglected effects:")
print(f"  magnon gap used {GAP} meV (rough)")
for T, (mag, ele, red) in waves.items():
    l, X = order_response(T)
    print(f"  {T:.0f} K: spin-wave/mean-field chi {mag/X:.2f}")
    print(f"  {T:.0f} K: spin-wave/mean-field alpha {ele/(l*X):.2f}")
    print(f"  {T:.0f} K: spin-wave alpha {PREF*KAPPA*ele:.2e} ps/m")
print(f"  zero-point loss of sublattice spin {100*red/S:.1f} %")
print(f"  g-shift giving 10% of peak at T=0: {g_tenth:.1e} per MV/cm")
print(f"  nonlinearity at {T_USE:.0f} K {nonlinear:.1e} (relative)")
print(f"  shift of T_N {shift_TN:.1e} K")
print(f"  field / rough breakdown field {E_WORK/E_BREAK:.2f}")
print(f"  tunnel exponent, {BARRIER} eV barrier: {tunnel:.1f}")
print("tests ok")
```

Printed output:

```
Spin S 1.5, g 2.0, T_N 310 K, r 1.5
Ion density 42 nm^-3, kappa 0.04 meV/(MV/cm)
J0+J1 21.37 meV, J0 -5.34 meV, J1 26.71 meV
Weiss temperature -465 K
Low-T flip energy 32.06 meV = 372 K
Near T_N: (l/S)^2 / (1-T/T_N) = 2.451
X at T_N = 1/(2 J1) = 0.01872 1/meV
T (K), l/S, X/X(T_N), alpha (ps/m):
     30  1.0000  8.512e-05  9.357e-04
     60  0.9986  2.097e-02  2.302e-01
    100  0.9823  1.535e-01  1.658e+00
    150  0.9256  3.893e-01  3.961e+00
    200  0.8210  6.202e-01  5.598e+00
    250  0.6445  8.175e-01  5.793e+00
    293  0.3600  9.540e-01  3.776e+00
    305  0.1978  9.869e-01  2.146e+00
Peak temperature 231.2 K, T/T_N 0.7460
Peak from direct maximization 231.2 K
At peak: l/S 0.7222, X/X(T_N) 0.7483
At peak: alpha 5.941 ps/m, chi 1.59e-03 (SI)
Peak T/T_N for r = 0.0: 0.8277
Peak T/T_N for r = 1.0: 0.7668
Peak T/T_N for r = 1.5: 0.7460
Peak T/T_N for r = 2.0: 0.7286
alpha(293 K)/alpha(peak) 0.636
Working field 1.0 MV/cm, at the peak temperature:
  effective field 0.374 T
  magnetization 473 A/m
  moment per ion 1.21e-03 muB
  polarization at 1 T 4.73e-04 uC/cm2
Neglected effects:
  magnon gap used 0.7 meV (rough)
  30 K: spin-wave/mean-field chi 132.46
  30 K: spin-wave/mean-field alpha 9.00
  30 K: spin-wave alpha 8.42e-03 ps/m
  60 K: spin-wave/mean-field chi 3.91
  60 K: spin-wave/mean-field alpha 2.07
  60 K: spin-wave alpha 4.77e-01 ps/m
  zero-point loss of sublattice spin 5.3 %
  g-shift giving 10% of peak at T=0: 8.1e-05 per MV/cm
  nonlinearity at 293 K 8.6e-06 (relative)
  shift of T_N 4.3e-04 K
  field / rough breakdown field 0.50
  tunnel exponent, 1.0 eV barrier: 68.3
tests ok
```
